# The Fang-Howard trial function in a fixed triangular potential

## Problem

An electron in a transistor channel is pressed against a barrier by an electric field. As a model, let it have effective mass $m$ and move along $z>0$ in the potential energy $V(z)=Fz$, with an impenetrable wall at $z=0$. The force $F>0$ is the electron charge times the field. It is held fixed: the charge of the channel electrons does not change it. Energies are measured from the band edge at the wall.

(a) Estimate by scaling how the ground energy depends on $m$ and $F$.

(b) Find the lowest energy that the Fang-Howard function

$$\psi(z)=N\,z\,e^{-bz/2},\qquad b>0,$$

can give when $b$ is varied.

(c) Solve the model exactly and find the relative error of the result of (b). Does the error depend on $m$ or $F$?

(d) Evaluate the results for a GaN channel with $m=0.20$ electron masses and a field of 0.5 MV/cm, and compare the error of the trial function with the effects that the model leaves out.

The algebra uses atomic units, $\hbar=1$, so that

$$H=-\frac{1}{2m}\frac{d^2}{dz^2}+Fz,\qquad \psi(0)=0 .$$

## First estimate by scaling

A state confined to a depth $L$ has a momentum of order $1/L$, hence a kinetic energy of order $1/(2mL^2)$. Its potential energy is of order $FL$. The sum

$$E(L)\approx\frac{1}{2mL^2}+FL$$

is smallest where $-1/(mL^3)+F=0$, that is, at $L=(mF)^{-1/3}$. There $1/(2mL^2)=FL/2$, and so

$$E\approx\tfrac32FL=\tfrac32\left(\frac{F^2}{m}\right)^{1/3}.$$

The powers of $m$ and $F$ can be trusted, for a reason that does not rest on the estimate. Define the length $\ell=(2mF)^{-1/3}$ and write $z=\ell u$. Since $1/(2m\ell^2)=F\ell$, the Hamiltonian becomes

$$H=F\ell\left(-\frac{d^2}{du^2}+u\right),\qquad F\ell=\left(\frac{F^2}{2m}\right)^{1/3}.$$

The bracket contains no parameter, so every level is a pure number times $F\ell$. The scaling estimate proposes the number $\tfrac32\,2^{1/3}=1.890$ for the ground state. This number is uncertain, because the momentum was put equal to $1/L$ without a calculation.

## The optimised trial function

The trial function vanishes at the wall and at infinity, so it is admissible and its mean energy cannot lie below the ground energy. All the integrals needed follow from

$$\int_0^\infty z^n e^{-bz}\,dz=\frac{n!}{b^{n+1}} .$$

**Normalisation.** The condition $N^2\cdot 2/b^3=1$ gives $N^2=b^3/2$.

**Kinetic energy.** Integration by parts turns $-\int\psi\psi''dz$ into $\int\psi'^2dz$; the boundary terms vanish with $\psi$. With $\psi'=N(1-bz/2)e^{-bz/2}$,

$$\int_0^\infty\psi'^2dz=\frac{b^3}{2}\int_0^\infty\left(1-bz+\frac{b^2z^2}{4}\right)e^{-bz}dz
=\frac{b^3}{2}\left(\frac1b-\frac1b+\frac1{2b}\right)=\frac{b^2}{4}.$$

Hence $\langle T\rangle=b^2/(8m)$.

**Potential energy.** The mean depth is

$$\langle z\rangle=\frac{b^3}{2}\cdot\frac{6}{b^4}=\frac3b ,$$

and the energy to be minimised is

$$E(b)=\frac{b^2}{8m}+\frac{3F}{b}.$$

A large $b$ squeezes the electron against the wall and costs kinetic energy; a small $b$ lets it climb the potential. The derivative vanishes when

$$\frac{b}{4m}-\frac{3F}{b^2}=0\quad\Longrightarrow\quad b^3=12mF .$$

The second derivative, $1/(4m)+6F/b^3$, is positive for all $b>0$, so this is the one minimum. At the minimum $3F/b=b^2/(4m)$, which gives

$$E_{\rm FH}=\frac{b^2}{8m}+\frac{b^2}{4m}=\frac{3b^2}{8m}=\frac38\,12^{2/3}\left(\frac{F^2}{m}\right)^{1/3}.$$

To express this in units of $F\ell=(F^2/2m)^{1/3}$, multiply the prefactor by $2^{1/3}$ and take the cube:

$$\left(\frac{E_{\rm FH}}{F\ell}\right)^3=\frac{27}{512}\cdot144\cdot2=\frac{243}{16},
\qquad E_{\rm FH}=2.476\,F\ell .$$

The minimum is flat. If $b$ is replaced by $sb$, the kinetic part, one third of the total, grows as $s^2$, and the potential part, two thirds, falls as $1/s$:

$$\frac{E(sb)}{E_{\rm FH}}=\frac{s^2}{3}+\frac{2}{3s}.$$

For $s=1.1$ this is 1.009: a parameter 10 percent too large raises the trial energy by 0.9 percent.

## The exact solution

The Schrödinger equation can be written as

$$\psi''=2m(Fz-E)\psi=2mF\left(z-\frac EF\right)\psi .$$

Let $x=(z-E/F)/\ell$, which measures the distance from the classical turning point $z=E/F$. Then

$$\frac{d^2\psi}{dx^2}=\ell^2\,(2mF)\,\ell x\,\psi=x\psi ,$$

because $2mF\ell^3=1$. This is Airy's equation. Of its two independent solutions, ${\rm Bi}(x)$ grows without limit at large $x$ and must be dropped; ${\rm Ai}(x)$ decays. The wall at $z=0$ corresponds to $x=-E/(F\ell)$, so the levels follow from

$${\rm Ai}\!\left(-\frac{E}{F\ell}\right)=0\quad\Longrightarrow\quad E_n=a_n F\ell ,\qquad n=1,2,\dots,$$

where $-a_n$ are the zeros of Ai. The ground state belongs to the zero nearest the origin, $a_1=2.338$.

## Comparison

In units of $F\ell$ the three ground energies are:

| Method | $E/(F\ell)$ | Relative to exact |
|---|---|---|
| Scaling estimate | 1.890 | −19 % |
| Fang-Howard | 2.476 | +5.9 % |
| Airy | 2.338 | 0 |

The scaling estimate has the right powers and a prefactor that is 19 percent too small. It can fall below the exact value because it is not the mean energy of any state. The trial energy is such a mean, and it lies above:

$$\frac{E_{\rm FH}}{E_1}=\frac{(243/16)^{1/3}}{a_1}=1.059 .$$

Mass and force have cancelled, so the excess of 5.9 percent holds for every $m$ and $F$ in this model. As a numerical test, the trial energy was integrated and minimised directly and then divided by a finite-difference ground energy. For $m=0.9$ and $F=0.05$ in atomic units the ratio is 1.05917, in agreement with the formula.

**Where the trial function is wrong.** For an exact state $H\psi/\psi$ is the same at every depth. For the trial function, $\psi''=N(-b+b^2z/4)e^{-bz/2}$, and therefore

$$\frac{H\psi}{\psi}=\frac{b}{2mz}-\frac{b^2}{8m}+Fz .$$

This grows without limit at both ends. Near the wall the trial function is curved, $\psi''(0)=-Nb$, whereas the exact equation requires $\psi''(0)=0$. At large depth the decay rate of the trial function tends to the constant $b/2$, while the exact one decays faster and faster as the potential rises.

**Mean depth.** Stretch a normalised state to $\lambda^{1/2}\psi(\lambda z)$. Its energy is $\lambda^2\langle T\rangle+F\langle z\rangle/\lambda$. For the exact ground state this must be stationary at $\lambda=1$; for the optimised trial function too, since stretching it merely changes $b$. Hence $2\langle T\rangle=F\langle z\rangle$, and in both cases

$$\langle z\rangle=\frac{2E}{3F}.$$

The trial mean depth is therefore also 5.9 percent too large.

**Overlap.** Expand the trial function in exact states with coefficients $c_n$. Since $\sum_n|c_n|^2=1$,

$$E_{\rm FH}-E_1=\sum_{n\ge2}|c_n|^2(E_n-E_1)\ \ge\ (1-|c_1|^2)(E_2-E_1).$$

A small energy excess thus guarantees a large overlap with the ground state.

## Numbers for a GaN channel

With $\hbar$ restored, $1/(2m)$ becomes $\hbar^2/(2m)=19.05$ eV Å². A field of 0.5 MV/cm exerts a force $F=0.005$ eV/Å. Then

$$\ell=\left(\frac{19.05}{0.005}\right)^{1/3}\text{Å}=15.62\ \text{Å},\qquad F\ell=0.0781\ \text{eV}.$$

Because $12mF=6/\ell^3$, the best parameter is $b=6^{1/3}/\ell=0.1163$ Å⁻¹. The kinetic part of the trial energy is $19.05\,b^2/4=0.064$ eV and the potential part is $3F/b=0.129$ eV. The energies are

$$E_{\rm FH}=0.193\ \text{eV},\qquad E_1=2.338\times0.0781\ \text{eV}=0.183\ \text{eV},$$

with a difference of 0.011 eV. The mean depths are 25.8 Å (2.58 nm) for the trial function and 24.3 Å (2.43 nm) for the exact state.

The second level lies at 0.319 eV, so the inequality guarantees a squared overlap of at least $1-0.0108/0.1366=0.92$. The computed value is 0.967.

The tail is much less accurate. Integrating $\psi^2$ by parts from a depth $d$ outwards gives the trial probability

$$P(z>d)=e^{-bd}\left(1+bd+\frac{b^2d^2}{2}\right).$$

At $d=100$ Å, where $bd=11.63$, this is $7\times10^{-4}$; the exact state has $3\times10^{-7}$. The trial function is thus unsuitable for a quantity governed by the far tail, even though its energy is good to 6 percent.

## The model beside a real channel

The inputs are illustrative values for a GaN transistor near pinch-off, with fixed negative charge behind the channel supplying the field. If no field remains behind that charge, Gauss's law requires about $2.8\times10^{12}$ elementary charges per cm² for 0.5 MV/cm. A polarised back barrier can supply this; a thick, lightly doped buffer gives a weaker field. Each shift below is computed separately, relative to the exact level of 0.183 eV and with the other settings held fixed.

| Change to the model | Shift of level |
|---|---|
| Flat barrier of 1.8 eV, mass 0.30 | −10.9 % |
| Charge of $5\times10^{11}$ electrons/cm², average repulsion only | +8.9 % |
| Mass 10 % larger | −3.1 % |
| Nonparabolic band, 0.2 eV⁻¹ | −0.7 % |

The barrier shift alone exceeds the error of the trial function, so 5.9 percent measures the trial function within the model, not the accuracy of the model for a device. A finite barrier lowers the level because the wave may spread into it; roughly half a percent of the probability lies there. The height of 1.8 eV is of the size found with an AlN barrier. Common AlGaN barriers are lower: for heights of 0.5 and 0.35 eV, with masses of 0.23 and 0.22, the level falls by about 19 and 22 percent. The charge shift is for a field held fixed deep in the channel, beyond the electrons, with relative permittivity 10. If the field at the wall were held fixed instead, the electrons would weaken the field behind them and the shift would be negative. Both cases include only the average electrostatic repulsion. Exchange between the electrons, left out here, lowers the level. An unscreened estimate at 300 K gives 4 to 5 percent at the subband edge. Screening halves this term, but it also lets the other electrons move away from each electron, and this correlation lowers the level further. In the random-phase approximation, which is rough at so low a density, exchange and correlation together lower the level by about 9 percent. They thus cancel most of the +8.9 percent, which should not be read as the net effect of the charge.

At 300 K, $kT=0.026$ eV is small beside the level spacing of 0.137 eV, and with the levels of the model 0.6 percent of the electrons occupy higher subbands; with the average electron charge included the share lies between 0.5 and 1 percent. The field is 0.15 of a rough breakdown field of 3.3 MV/cm. The assumption of a fixed field fails when the transistor is turned on. The present electron sheet produces 0.09 MV/cm, but a conducting GaN channel holds roughly $10^{13}$ electrons/cm², twenty times as many. Their field of about 1.8 MV/cm exceeds the assumed 0.5 MV/cm, and the potential must then be found together with the electron density. The remaining digits are in the numerical output.

## Table of computed values

```
GENERAL RESULT
first Airy root a1: 2.33811
(243/16)^(1/3): 2.47645
trial/exact energy, formula: 1.05917
trial/exact energy, numerical: 1.05917
excess energy: 5.92 %
GaN INPUTS (rough)
effective mass: 0.2 electron masses
field: 0.5 MV/cm
force: 0.005 eV/angstrom
channel thickness: 100 angstrom
sheet density: 5e+11 cm^-2
temperature: 300 K
barrier height: 1.8 eV
barrier mass: 0.3 electron masses
relative permittivity: 10
nonparabolicity: 0.2 1/eV
breakdown field: 3.3 MV/cm
GaN RESULTS
hbar^2/(2m): 19.05 eV angstrom^2
Airy length: 15.62 angstrom
best b: 0.1163 1/angstrom
trial kinetic energy: 0.06446 eV
trial potential energy: 0.1289 eV
trial energy: 0.1934 eV
exact ground energy: 0.1826 eV
exact second level: 0.3192 eV
trial mean depth: 25.79 angstrom = 2.579 nm
exact mean depth: 24.35 angstrom = 2.435 nm
squared overlap: 0.96727
lower bound on squared overlap: 0.9209
trial probability beyond channel: 0.00071
exact probability beyond channel: 3.3e-07
SHIFTS OF THE GROUND LEVEL (percent of exact energy)
trial function error: +0.0108 eV, +5.9 %
finite barrier: -0.0199 eV, -10.9 %
electron charge, self-consistent: +0.0162 eV, +8.9 %
electron charge, first order: +0.0165 eV, +9.0 %
nonparabolic band: -0.0013 eV, -0.7 %
mass 10 % larger: -0.0057 eV, -3.1 %
OTHER LIMITS
probability inside barrier: 0.52 %
field of full electron sheet: 0.0905 MV/cm
thermal energy kT: 0.0259 eV
Fermi level minus ground level: -0.0349 eV
electrons in higher subbands: 0.57 %
field / breakdown field: 0.15
```
